# Best impedance of a thick incoherent interlayer

A bonded layer of impedance $Z_a$ between media of impedances $Z_1$ and $Z_2$ transmits the most energy when $Z_a=\sqrt{Z_1Z_2}$. The transmission then equals the square root of the transmission of the direct interface. A model with two energy fluxes in the layer is enough to show this. It is worked out here for a titanium interlayer between gold and silicon.

## Premises and conventions

- Longitudinal elastic waves travel along $x$ and meet flat, perfectly bonded interfaces at normal incidence.
- Each medium is a linear, lossless continuum with density $\rho$ and longitudinal stiffness $C$. Its sound speed is $v=\sqrt{C/\rho}$ and its impedance is $Z=\rho v=\sqrt{\rho C}$, independent of frequency.
- Waves enter from medium 1. Medium 2 extends far enough that nothing returns from it.
- Transmission and reflection are ratios of energy flux to incident flux.
- Multiple reflections in the layer are incoherent: their energies add, without interference terms.

At a single interface between $Z_i$ and $Z_j$, let the incident velocity amplitude be 1, the reflected one $b$ and the transmitted one $\tau$. Continuity of velocity and of traction gives

$$1+b=\tau,\qquad Z_i(1-b)=Z_j\tau .$$

Hence $b=(Z_i-Z_j)/(Z_i+Z_j)$ and $\tau=2Z_i/(Z_i+Z_j)$. The energy flux is proportional to $Z$ times the squared velocity amplitude, so the transmitted fraction is

$$t_{ij}=\frac{Z_j\tau^2}{Z_i}=\frac{4Z_iZ_j}{(Z_i+Z_j)^2},\qquad r_{ij}=b^2=1-t_{ij}.$$

Both fractions are the same from either side.

## The two-flux model

Write $t_1,r_1$ for the interface between medium 1 and the layer, and $t_2,r_2$ for the interface between the layer and medium 2. For unit incident flux, the layer carries a steady flux $P_+$ towards medium 2 and a steady flux $P_-$ back towards medium 1. Without loss, each is constant across the layer. The balances at the two interfaces are

$$P_+=t_1+r_1P_-,\qquad P_-=r_2P_+ .$$

In matrix form,

$$\begin{pmatrix}1&-r_1\\-r_2&1\end{pmatrix}\begin{pmatrix}P_+\\P_-\end{pmatrix}=\begin{pmatrix}t_1\\0\end{pmatrix}.$$

The solution is $P_+=t_1/(1-r_1r_2)$, and the flux that leaves into medium 2 is

$$T=t_2P_+=\frac{t_1t_2}{1-r_1r_2}=\frac{t_1t_2}{t_1+t_2-t_1t_2}.$$

The reciprocal is simpler:

$$\frac1T=\frac1{t_1}+\frac1{t_2}-1 .$$

Insert $1/t_1=\tfrac14(Z_1/Z_a+Z_a/Z_1+2)$ and the matching expression for $1/t_2$. The constants cancel, which leaves

$$\frac1T=\frac{Z_1+Z_2}{4}\left(\frac1{Z_a}+\frac{Z_a}{Z_1Z_2}\right).$$

## The best layer

The two terms in the bracket have the fixed product $1/(Z_1Z_2)$. By the inequality of arithmetic and geometric means, their sum is smallest when they are equal:

$$Z_a^{*}=\sqrt{Z_1Z_2},\qquad T_{\max}=\frac{2\sqrt{Z_1Z_2}}{Z_1+Z_2}=\sqrt{T_{12}},\qquad T_{12}=\frac{4Z_1Z_2}{(Z_1+Z_2)^2}.$$

Here $T_{12}$ is the transmission of the direct interface. At the best impedance the ratios $Z_1/Z_a$ and $Z_a/Z_2$ agree, so both interfaces have the same transmission $t$, and $T_{\max}=t/(2-t)$.

Two further results help in choosing a layer. With $w=Z_a/\sqrt{Z_1Z_2}$,

$$\frac{T}{T_{\max}}=\frac{2}{w+1/w},$$

so a layer that is too stiff and dense by a factor $w$ in impedance does as well as one that is too low by the same factor. The comparison with the direct interface is

$$\frac1T-\frac1{T_{12}}=\frac{(Z_1+Z_2)(Z_a-Z_1)(Z_a-Z_2)}{4Z_1Z_2Z_a}.$$

For $Z_1\ne Z_2$, the layer therefore improves the transmission exactly when $Z_a$ lies between $Z_1$ and $Z_2$.

## Numbers for gold, titanium and silicon

Take propagation along [100] in gold and silicon and along the hexagonal axis in titanium. The longitudinal stiffnesses are then $C_{11}$, $C_{11}$ and $C_{33}$. The compiled values are 192.44 GPa for gold and 180.7 GPa for titanium (both Blaschke, room temperature), and 165.64 GPa for silicon (Oses 2018, temperature not stated).

The densities are assumed model parameters: 19000 kg/m³ for the gold side, 4500 kg/m³ for the titanium layer and 2300 kg/m³ for the silicon side. The results below belong to this model stack.

The outer impedances are $Z_1=$ 6.05 × 10⁷ kg/(m² s) on the gold side and $Z_2=$ 1.95 × 10⁷ kg/(m² s) on the silicon side.

| Stack | $Z_a$ in kg/(m² s) | $t_1$ | $t_2$ | $T$ |
|---|---|---|---|---|
| Direct interface | none | – | – | 0.738 |
| Titanium layer | 2.85 × 10⁷ | 0.871 | 0.965 | 0.844 |
| Best layer | 3.44 × 10⁷ | 0.924 | 0.924 | 0.859 |

For the titanium layer the two fluxes are $P_+=$ 0.875 and $P_-=$ 0.0307. The model layer has $w=$ 0.830, so it reaches 98.3 % of the largest possible transmission. Its impedance lies between those of the two sides, and it transmits more than the direct interface, as the sign rule requires.

The general statement predicts $\sqrt{T_{12}}=$ 0.859 for the best layer. The two-flux model gives 0.859 from $t/(2-t)$. The two agree.

## Comparison with the full wave solution

The incoherent premise can be replaced by an average over interference. Let the layer have thickness $d$ and let a wave of frequency $f$ gain the phase $\varphi=2\pi fd/v_a$ on one crossing, where $v_a$ is the sound speed in the layer. Let $p$ be the negative of the normal stress and $u$ the velocity, with time factor $e^{-i2\pi ft}$. A wave towards medium 2 has $p=Zu$, and one towards medium 1 has $p=-Zu$. Across the layer,

$$\begin{pmatrix}p\\u\end{pmatrix}_{0}=\begin{pmatrix}\cos\varphi&-iZ_a\sin\varphi\\-(i/Z_a)\sin\varphi&\cos\varphi\end{pmatrix}\begin{pmatrix}Z_2u_2\\u_2\end{pmatrix},$$

where $u_2$ is the velocity amplitude at the start of medium 2. The incident amplitude in medium 1 is $u_{\rm in}=\tfrac12(u_0+p_0/Z_1)$. The transmission $Z_2|u_2|^2/(Z_1|u_{\rm in}|^2)$ becomes

$$T(\varphi)=\frac{4Z_1Z_2}{A^2\cos^2\varphi+B^2\sin^2\varphi},\qquad A=Z_1+Z_2,\quad B=Z_a+\frac{Z_1Z_2}{Z_a}.$$

For positive $A$ and $B$,

$$\frac1\pi\int_0^\pi\frac{d\varphi}{A^2\cos^2\varphi+B^2\sin^2\varphi}=\frac1{AB}.$$

The phase average is thus

$$\langle T\rangle=\frac{4Z_1Z_2}{AB}=\frac{4}{(Z_1+Z_2)\left(1/Z_a+Z_a/(Z_1Z_2)\right)},$$

which is the two-flux result for every $Z_a$.

This form also explains the square root. The extremes of $T(\varphi)$ are $4Z_1Z_2/A^2=T_{12}$ and $4Z_1Z_2/B^2$, and the average is their geometric mean. At $Z_a=\sqrt{Z_1Z_2}$ the second extreme equals 1, so the average is $\sqrt{T_{12}\cdot1}$.

The average also gives a meaning to "thick". A flat incident spectrum covers all phases equally when its bandwidth is

$$\Delta f=\frac{v_a}{2d}$$

or a whole multiple of it. For a layer of 200 nm in the model stack, $\Delta f=$ 15.8 GHz. Doubling the thickness halves this bandwidth.

## Procedure for a layer choice

1. Compute $Z=\sqrt{\rho C}$ for both sides and for each candidate layer, using the stiffness along the propagation direction.
2. Keep the candidates with $Z_a$ between $Z_1$ and $Z_2$; under the stated premises these improve on the direct interface.
3. Rank them by $w+1/w$ with $w=Z_a/\sqrt{Z_1Z_2}$. The smallest value gives the highest transmission, with the upper bound $\sqrt{T_{12}}$.